# Sign and size of the anode fall in a DC process plasma

The sign of the anode fall follows from comparing two currents: the electron current the circuit asks of the anode, and the random electron current the plasma sends onto the anode area. I work it out for a metal anode in a DC-driven process chamber filled with a model gas.

## Conventions and result

The anode fall is
$$V_a=\phi_{\text{anode}}-\phi_{\text{plasma}},$$
so a negative fall repels electrons. The elementary charge $e$ is positive, $m$ is the electron mass, $T_e$ the electron temperature, and $A$ the plane anode area. I count current as positive when electrons flow to the anode. $I$ is the electron current collected by the anode and $j_a=I/A$ its density.

The plasma next to the anode layer has a Maxwellian electron gas of density $n$. Its random current density, the one-way flux through a plane times $e$, is
$$j_{th}=en\sqrt{\frac{kT_e}{2\pi m}} .$$
It defines a critical area $A^*=I/j_{th}$.

Electrons can ionise the gas if their kinetic energy reaches the ionisation energy $E_i$. My rule for the layer is this. If the layer is retarding, no ionisation happens in it. If it is accelerating, each entering electron whose kinetic energy would reach $E_i$ by the time it arrives at the anode ionises once with probability $p$, and the others do not ionise. With
$$G(x)=(1+x)e^{-x},\qquad b=\frac{E_i}{kT_e},$$
the result I want to derive is:

- For $A>A^*$ the fall is negative, $V_a=-\dfrac{kT_e}{e}\ln\dfrac{j_{th}}{j_a}$.
- For $\dfrac{A^*}{1+p}\le A<\dfrac{A^*}{1+pG(b)}$ the fall is positive, $V_a=\dfrac{E_i-x\,kT_e}{e}$, where $x$ solves $G(x)=\dfrac1p\left(\dfrac{j_a}{j_{th}}-1\right)$.
- For areas between these two ranges the fall is zero.

For numbers I use an electron current of 2 A and these assumed model parameters: $kT_e=$ 2 eV, $n=$ 10¹⁰ cm⁻³, $E_i=$ 15 eV and $p=$ 0.5. They give $j_{th}=$ 37.9 mA/cm² and $A^*=$ 52.8 cm².

## Route 1: velocity integrals, balanced at the anode surface

**Step 1: the retarding layer.** Let $v_x$ be the velocity component toward the anode. The Maxwellian distribution of this component is
$$g(v_x)=n\sqrt{\frac{m}{2\pi kT_e}}\;e^{-mv_x^2/2kT_e}.$$
I take $V_a<0$ and write the barrier as $U=-eV_a>0$. The field is normal to the surface, so the transverse velocity does not change. An electron gets through if $mv_x^2/2>U$, that is, if $v_x>v_U=\sqrt{2U/m}$. The collected current density is therefore
$$j_a=e\int_{v_U}^{\infty}v_x\,g(v_x)\,dv_x .$$
I substitute $w=mv_x^2/2$, so that $v_x\,dv_x=dw/m$:
$$j_a=\frac{en}{m}\sqrt{\frac{m}{2\pi kT_e}}\int_U^\infty e^{-w/kT_e}\,dw
=en\sqrt{\frac{kT_e}{2\pi m}}\;e^{-U/kT_e}.$$
The prefactor is $j_{th}$. Taking the logarithm gives $U=kT_e\ln(j_{th}/j_a)$, hence
$$V_a=-\frac{kT_e}{e}\ln\frac{j_{th}}{j_a}=-\frac{kT_e}{e}\ln\frac{A}{A^*}.$$

This requires $j_a<j_{th}$, because $U>0$. Conversely, if $j_a<j_{th}$ the fall cannot be zero or positive: without a barrier every approaching electron is collected, and the current density is at least $j_{th}$. So a large anode sits below the plasma potential.

An anode of 400 cm² draws 5.00 mA/cm², and its fall is −4.05 V. Each tenfold increase of the area at fixed $I$ lowers the anode by a further $kT_e\ln 10/e$, here 4.61 V.

**Step 2: saturation.** Now let $V_a>0$. Every electron with $v_x>0$ at the layer edge reaches the anode. The lower limit of the integral is zero whatever the value of $V_a$, so the electrons supplied by the plasma carry $j_{th}$ and no more. Raising the anode voltage does not by itself raise this current. If $A<A^*$, the missing part $j_a-j_{th}$ has to come from electrons released inside the layer.

**Step 3: how many electrons can ionise.** An entering electron has normal energy $w$ and transverse energy $u$. At the anode its kinetic energy would be $w+u+eV_a$. It can ionise if
$$w+u\ge\Delta,\qquad \Delta=E_i-eV_a .$$
I take $0\le eV_a\le E_i$, so $\Delta\ge0$.

I need the distribution of $w$ and $u$ among electrons *crossing* the edge. The weight is $v_x$ times the Maxwellian. For the normal part, $v_x\,dv_x=dw/m$ leaves the normalised density $e^{-w/kT_e}/kT_e$. For the transverse part, the ring element $2\pi v_t\,dv_t=2\pi\,du/m$ leaves $e^{-u/kT_e}/kT_e$. The two energies are independent.

With $x=\Delta/kT_e$ I split the capable electrons into two groups. Those with $w>\Delta$ qualify for any $u$, and their fraction is $e^{-x}$. Those with $w<\Delta$ need $u>\Delta-w$, and their fraction is
$$\int_0^\Delta\frac{dw}{kT_e}\,e^{-w/kT_e}\,e^{-(\Delta-w)/kT_e}=x\,e^{-x}.$$
The sum is $G(x)=(1+x)e^{-x}$.

**Step 4: balance at the anode surface.** Each ionisation adds one electron, which the field takes to the anode. The new ion is driven the other way and does not reach the surface. Per entering electron, $1+pG(x)$ electrons arrive:
$$j_a=j_{th}\,[1+pG(x)],\qquad eV_a=E_i-x\,kT_e .$$

The derivative $G'(x)=-xe^{-x}$ is negative for $x>0$, so there is one solution $x$ for each current in range. The range runs from $x=b$, where $V_a=0$, to $x=0$, where $eV_a=E_i$. This gives the interval of areas in the statement of the result. A smaller anode has a smaller $x$ and a larger positive fall.

**Step 5: size of the positive fall.** An anode of 40 cm² draws 1.32 times $j_{th}$. The root is $x=$ 1.27, and the fall is 12.5 V, against an ionisation potential $E_i/e$ of 15.0 V.

I can also bound the fall without choosing $p$. If each entering electron ionises at most once, the number of ionisations per entering electron cannot exceed $G(x)$. The excess $\delta=j_a/j_{th}-1$ then obeys $\delta\le G(x)$, and for $0<\delta\le1$
$$eV_a\ge E_i-x_\delta\,kT_e,\qquad G(x_\delta)=\delta .$$
For the same anode this lower bound is 10.3 V. Thus the scale of the positive fall is set by $E_i/e$, lowered by a few $kT_e/e$ because the faster electrons bring part of the energy with them.

The fall reaches half the ionisation potential at $x=b/2$, that is, at an excess $\delta=pG(b/2)=$ 0.0559. The transition from zero fall to this size takes place within a narrow range of areas, from $A^*$ down to 50.0 cm².

| Area (cm²) | $j_a/j_{th}$ | $V_a$ (V) |
|---|---|---|
| 400 | 0.132 | −4.05 |
| 100 | 0.528 | −1.28 |
| 45 | 1.17 | 10.5 |
| 40 | 1.32 | 12.5 |

**The step at zero fall.** When the layer changes from retarding to accelerating, my ionisation rule switches on. The current density then steps from $j_{th}$ to $j_{th}[1+pG(b)]$, because the fastest plasma electrons can ionise without help from the field. Currents inside this step belong to $V_a=0$. In area, the step is a fraction 0.00235 of $A^*$. The positive fall therefore starts at an area smaller than $I/j_{th}$ by this fraction.

## Route 2: counting channels, balanced at the plasma edge

I count the quantum states that carry electrons through the area $A$, and I fill them according to their total energy.

**Step 1: current per unit energy.** Take one transverse state, with the motion along $x$ still free. Along a length $L$ the longitudinal states in a momentum interval $dp_x$ number $L\,dp_x/h$. Each state, if filled, sends electrons through a plane at the rate $v_x/L$. Since $v_x=dE/dp_x$, the rate is
$$\frac{L\,dp_x}{h}\,\frac{v_x}{L}=\frac{dE}{h}$$
for a filled channel. Length and velocity have dropped out.

At total kinetic energy $E$, the open channels are the transverse states with energy up to $E$. In the transverse momentum plane they fill a disc of radius $\sqrt{2mE}$. With one state per $h^2/A$ and two spin directions,
$$N(E)=2\,\frac{A}{h^2}\,\pi\,(2mE)=\frac{4\pi mA}{h^2}\,E .$$

**Step 2: filling.** For a dilute electron gas the occupation of a state is $z\,e^{-E/kT_e}$ with $z\ll1$. The density fixes $z$:
$$n=\frac{2z}{h^3}\int_0^\infty 4\pi p^2e^{-p^2/2mkT_e}\,dp=\frac{2z}{h^3}(2\pi mkT_e)^{3/2}.$$

The current from the plasma through an area without a barrier is then
$$I_{th}=\frac eh\int_0^\infty N(E)\,z\,e^{-E/kT_e}\,dE=\frac{4\pi emA\,z}{h^3}(kT_e)^2 .$$
Inserting $z=nh^3/[2(2\pi mkT_e)^{3/2}]$ gives
$$I_{th}=enA\,\frac{2\pi m(kT_e)^2}{(2\pi mkT_e)^{3/2}}=enA\sqrt{\frac{kT_e}{2\pi m}} .$$
Planck's constant cancels, and $I_{th}=Aj_{th}$.

With the model's parameters $z=$ 5.86 × 10⁻¹³, which confirms that the gas is dilute. For the anode of 40 cm² there are $N(kT_e)=$ 3.34 × 10¹⁶ open channels at the energy $kT_e$. The product $(e/h)\,N(kT_e)\,kT_e\,z$ is $I_{th}=$ 1.52 A, which is less than the 2 A demanded.

**Step 3: a barrier closes channels.** A retarding layer of height $U=-eV_a$ leaves the transverse state unchanged. A channel of transverse energy $u$ is open if $E-u>U$, so the number of open channels falls from $N(E)$ to $N(E-U)$, and to zero for $E<U$. The current is
$$I=\frac eh\int_U^\infty N(E-U)\,z\,e^{-E/kT_e}\,dE .$$
Shifting the variable to $E'=E-U$ brings out one factor:
$$I=e^{-U/kT_e}\,\frac eh\int_0^\infty N(E')\,z\,e^{-E'/kT_e}\,dE'=I_{th}\,e^{-U/kT_e}.$$
Dividing by $A$ and solving for the fall,
$$V_a=-\frac{kT_e}{e}\ln\frac{I_{th}}{I}=-\frac{kT_e}{e}\ln\frac{j_{th}}{j_a}.$$

**Step 4: an accelerating layer opens no new supply.** For $V_a>0$ the anode side of the layer has more transverse states at a given total energy than the plasma side. The transverse state of an electron is conserved, however, so the additional states are not reached from the plasma. The supply stays at $I_{th}$, and an anode with $I_{th}<I$ needs a source inside the layer. Since $I_{th}=Aj_{th}$, this condition is $A<I/j_{th}$.

**Step 5: balance at the plasma edge.** I now count charge at the plasma side of the layer instead of at the anode. Electrons enter at the rate $I_{th}/e$, and none comes back. Each ionisation sends one ion out through this plane into the plasma. A positive charge moving away from the anode counts the same as an electron moving toward it, so
$$I=I_{th}+e\,R,$$
where $R$ is the number of ionisations per unit time in the layer.

The channel sum already sorts electrons by their total kinetic energy $E$ at the edge. Those with $E\ge\Delta=E_i-eV_a$ can ionise, each with probability $p$:
$$R=\frac ph\int_\Delta^\infty N(E)\,z\,e^{-E/kT_e}\,dE .$$
Since $N(E)$ is proportional to $E$, the ratio to the total supply is
$$\frac{eR}{I_{th}}=\frac{p}{(kT_e)^2}\int_\Delta^\infty E\,e^{-E/kT_e}\,dE
=p\left(1+\frac{\Delta}{kT_e}\right)e^{-\Delta/kT_e}.$$
With $x=\Delta/kT_e$ this is
$$\frac{I}{I_{th}}=1+p(1+x)e^{-x},\qquad V_a=\frac{E_i-x\,kT_e}{e},$$
the same relation as in Route 1. At $\Delta=0$ every entering electron is capable, and the fall equals the ionisation potential. The area there is $A^*/(1+p)=$ 35.2 cm². A still smaller anode has no steady state under the rule of one ionisation per electron with the plasma held fixed.

## What each route assumes

**Both routes.**

- The values of $n$ and $T_e$ are those of the plasma feeding the layer while the current flows. The electrons approaching the anode are Maxwellian, and $n$ is the density of the corresponding full Maxwellian.
- The layer is plane, its potential is monotonic, and electrons cross it without collisions other than the ionisations counted above.
- The anode absorbs every electron that reaches it and emits none.
- In a positive fall, every electron left over from or released by an ionisation goes to the anode, and every new ion goes to the plasma.
- Plasma ions do not reach a positive anode, so there $I$ is also the circuit current. At a negative anode an arriving ion current $I_i$ may be present. The circuit current is then $I_c=I-I_i$, and the fall is $V_a=-(kT_e/e)\ln[Aj_{th}/(I_c+I_i)]$.

**Route 1 alone.** It assumes classical trajectories. It uses the independence of normal and transverse energies, and it closes the balance at the anode surface, where ions are absent in a positive fall.

**Route 2 alone.** It assumes a dilute gas, $z\ll1$, and an area wide enough for the transverse states to be counted by phase-space area. An open channel transmits with probability one and a closed one with probability zero. The balance is closed at the plasma edge, where the outgoing ions carry the excess current.